# How thermal grooves hold grain boundaries in thin films

**Question.** A film has columnar grains, each reaching from the bottom face to the top. Curvature drives the boundaries, so small grains should keep vanishing. Why can a shallow groove at the surface stop this, why does the curvature needed for escape vary as the inverse of the film thickness, and what fixes the prefactor?

**Answer.** The groove holds one edge of the boundary while the rest tries to move. The boundary then bows through the thickness, and this second curvature opposes the in-plane one. The groove can sustain only a limited tilt of the boundary at its root, and a limited tilt spread over a thickness $h$ gives a limited opposing curvature, proportional to $1/h$. The limiting tilt depends on whether the surface is frozen or can reshape itself.

### The boundary bows against its own curvature

Take isotropic energies: $\gamma_b$ for the boundary and $\gamma_s$ for the surface, the latter equal for all grains. Let $n$ be the number of grooved faces: $n=1$ for a film on a substrate, $n=2$ for a free-standing film. At an ungrooved face the boundary slides freely and meets the face at a right angle.

Consider a circular grain whose boundary has radius $r(z)$ at height $z$. Its tilt $\psi$ from the film normal obeys $\tan\psi=r'$. The boundary moves along its normal at $M\gamma_b$ times its total curvature, with $M$ the mobility:

$$V_n=M\gamma_b\left[\frac{1}{r\sqrt{1+r'^2}}-\frac{r''}{(1+r'^2)^{3/2}}\right].$$

The inward speed at fixed height is $V_n/\cos\psi=V_n\sqrt{1+r'^2}$. Since $d\psi/dz=r''/(1+r'^2)$, this is

$$v(z)=M\gamma_b\left(\frac1r-\frac{d\psi}{dz}\right).$$

Now average over the thickness. If the bow is small compared with the radius, $1/r$ may be replaced by one in-plane curvature $k$. For $n=1$ the tilt runs from 0 at the substrate to $\phi$ at the groove; for $n=2$ it runs from $-\phi$ to $\phi$. Both cases give

$$v=M\gamma_b\left(k-\frac{n\phi}{h}\right).\qquad(1)$$

A held boundary has $v=0$, so its tilt is $\phi=kh/n$. If the groove sustains tilts up to $\phi_c$, the threshold is

$$k_c=\frac{n\phi_c}{h}.$$

In a thicker film the same end tilt produces a weaker opposing curvature.

### Frozen surface: the contact must climb a flank

Let the groove form first, with a vertical boundary. Each flank rises from the root at angle $\theta_0$, and vertical force balance gives

$$2\gamma_s\sin\theta_0=\gamma_b.$$

Now freeze the surface and let the boundary tilt by $\phi$. It pulls its contact line with force $\gamma_b$ per length, directed forward by $\sin\phi$ and downward by $\cos\phi$. A step up the flank points forward by $\cos\theta_0$ and upward by $\sin\theta_0$. The force along the flank is therefore

$$\gamma_b(\sin\phi\cos\theta_0-\cos\phi\sin\theta_0)=\gamma_b\sin(\phi-\theta_0).$$

The surface energy does not change in this step, because both grains have the same $\gamma_s$ and the surface keeps its shape. The contact stays at the root for $\phi<\theta_0$ and leaves for $\phi>\theta_0$. Hence

$$k_f=\frac{n\theta_0}{h}\approx\frac{n\gamma_b}{2\gamma_s h},$$

where the last form holds for small $\theta_0$.

For a circular grain with $n=1$ the small-bow approximation can be dropped. At rest $1/r=d\psi/dz$, which is solved by the catenoid $r=a\cosh(z/a)$: here $r'=\sinh(z/a)$, so $r''/(1+r'^2)=1/[a\cosh(z/a)]=1/r$. At release $\sinh(h/a)=\tan\theta_0$, so the radius at the groove is

$$R_c=a\cosh\frac ha=\frac{h\sec\theta_0}{\operatorname{arsinh}(\tan\theta_0)}.$$

At fixed $\theta_0$ this radius is proportional to $h$. The formula holds for $\theta_0$ below about 0.99 rad, where $R_c/h$ reaches its least value 1.51; for steeper flanks this catenoid is unstable and the boundary collapses before the contact is released. An independent minimization of the boundary area, with the contact displaced along the flank, gives $R_c=20.218$ nm at $h=5$ nm and $\theta_0=0.2527$ rad; the formula gives the same figure.

### Mobile surface: the groove can travel

At annealing temperature atoms diffuse along the surface. For small slopes the height $y(x,t)$ obeys

$$y_t=-By_{xxxx},$$

because the chemical potential is proportional to $-y_{xx}$, its gradient drives the flux, and the divergence of the flux changes the height. $B$ measures the surface diffusion.

Let the root move towards $+x$, with surface slope $s_+$ ahead and $s_-$ behind. Vertical force balance gives the slope jump

$$s_+-s_-=m,\qquad m=\frac{\gamma_b}{\gamma_s}.$$

In the horizontal balance the leading surface tensions cancel, and the next order gives

$$-\frac{\gamma_s}{2}(s_+^2-s_-^2)+\gamma_b\phi=0
\quad\Rightarrow\quad
\phi=\frac{(s_+-s_-)(s_++s_-)}{2m}=\frac{s_++s_-}{2}.$$

The boundary tilt equals the mean surface slope at the root.

Seek a groove that travels at constant speed, $y=f(\xi)$ with $\xi=x-vt$. Then $f''''=q^3f'$ with $q^3=v/B$. The slope $f'$ is a sum of terms $e^{\lambda\xi}$ with $\lambda=q,\ q\omega,\ q\bar\omega$, where $\omega=e^{2\pi i/3}$ has real part $-1/2$. Behind the root only $\lambda=q$ decays away from it; ahead, only the other two do. Call their amplitudes $A$ behind and $C_1,C_2$ ahead.

The chemical potential and the flux are continuous at the root, hence so are $f''$ and $f'''$. With the slope jump this gives

$$C_1+C_2=A+m,\qquad
\omega C_1+\bar\omega C_2=A,\qquad
\bar\omega C_1+\omega C_2=A.$$

The last equation uses $\omega^2=\bar\omega$. Since $1+\omega+\bar\omega=0$, adding all three gives $0=3A+m$. The slopes are $s_-=-m/3$ and $s_+=2m/3$, and

$$\phi=\frac m6=\frac{\gamma_b}{6\gamma_s}.$$

The speed has dropped out: faster motion makes the groove narrower but leaves its root angles unchanged. Equation (1) becomes

$$v=M\gamma_b(k-k_m),\qquad k_m=\frac{n\gamma_b}{6\gamma_s h}.$$

Steady forward motion of an isolated groove needs $k>k_m$. The groove width $1/q$ grows without bound as $v\to0$, so near the threshold neighbouring grooves matter: a row of grooves at spacing $L$ moving together has tilt $\phi\approx m(qL)^3/720$ at small speed and can move steadily, though slowly, at any drive. At small slopes this threshold is one third of the frozen one.

### What happens below the mobile threshold

The root need not stand still below $k_m$. The slope jump puts a term $m\delta''(x-X)$ into $y_{xxxx}$, where $X(t)$ is the root position. This term must be removed from the diffusion equation, since the chemical potential has no such spike:

$$y_t=-B\left[y_{xxxx}-m\,\delta''(x-X(t))\right].$$

The response to a unit point source of age $\tau$ is $(B\tau)^{-1/4}g(u)$, with $u=x/(B\tau)^{1/4}$ and $g(u)=\pi^{-1}\int_0^\infty\cos(pu)\,e^{-p^4}dp$. For a surface that starts flat, summing over past positions and taking the mean slope at the root gives

$$\phi=m\int_0^t g'''\!\left(\frac{X(t)-X(t-\tau)}{(B\tau)^{1/4}}\right)\frac{d\tau}{\tau}.$$

Try $X=a(Bt)^{1/4}$ and set $t-\tau=st$. Time cancels:

$$\frac{\phi}{m}=\int_0^1 g'''\!\left(\frac{a(1-s^{1/4})}{(1-s)^{1/4}}\right)\frac{ds}{1-s}.$$

So a constant tilt goes with creep as $t^{1/4}$. The integral gives $\phi/m=0.0315$, $0.1043$, $0.1572$ and $0.1659$ for $a=1$, 4, 16 and 100. It approaches $1/6$ from below in the computed range, so the creep coefficient grows rapidly near the threshold.

To see both regimes in time, define the drive $d=kh/(nm)$. The mobile threshold is $d=1/6$ and the frozen one is about $1/2$. Let the root move at the mean boundary speed of equation (1), which assumes that the bow adjusts faster than the groove. Following the boundary and its groove together from a flat surface then gives:

- At $d=0.10$ successive displacements follow a power 0.256 of time, with coefficient 3.73 against the predicted 3.75.
- At $d=0.25$ and $0.40$ the late speeds are 0.0833 and 0.2334, in units of $M\gamma_bnm/h$. The law $d-1/6$ gives 0.0833 and 0.2333.

Both moving cases lie below the frozen threshold. A mature groove may delay the start of such motion; that delay is not calculated here.

### A 10 nm hafnia-type film

Take an uncapped film on a bottom electrode, so $n=1$, annealed at 873 K. Rough energies are $\gamma_s=1.2$ J/m² and $\gamma_b=0.6$ J/m². Then $m=0.5$, $\sin\theta_0=0.25$ and $\theta_0=0.2527$ rad. The thresholds are

$$k_f=\frac{0.2527}{10\ \text{nm}}=0.0253\ \text{nm}^{-1},\qquad
k_m=\frac{0.5}{6\times10\ \text{nm}}=0.0083\ \text{nm}^{-1}.$$

The corresponding radii are 40 nm and 120 nm. At 5 nm thickness they halve, and at 20 nm they double, with the energies held fixed.

These radii are not yet grain sizes. In a network with 120° corners the outline turns by $\pi/3$ at each corner, so the sides of an $N$-sided grain turn by $2\pi-N\pi/3=(6-N)\pi/3$ in total. Dividing by a perimeter of about $\pi D$ gives $kD\approx(6-N)/3$. Regular grains, with $D$ the diameter of a circle of equal area, have slightly lower values:

| Sides | $kD$ | Held above $D$, frozen | Held above $D$, mobile |
|---|---|---|---|
| 3 | 0.947 | 37 nm | 114 nm |
| 4 | 0.633 | 25 nm | 76 nm |
| 5 | 0.317 | 13 nm | 38 nm |

In the mobile column "held" means only that steady motion of an isolated groove is excluded at that size; the creep found above remains, and it need not be small. For the groove scale $(Bt)^{1/4}=3$ nm assumed below, the self-similar creep at $d=0.10$ is $3.75\times3\approx11$ nm, less if the boundary mobility limits the early motion. Since $k$ rises as the grain shrinks, a grain somewhat above the listed size can creep past the threshold within the anneal.

A five-sided grain of 20 nm, a rough size for such films, has $k=0.317/20=0.0159$ nm⁻¹. This lies between the thresholds: a frozen groove holds it, while a mobile surface permits steady motion. Three- and four-sided grains of that size exceed both thresholds. Steady growth in the whole film halts only when every boundary is below the relevant threshold and no other driving force takes over.

### Where the estimate fails for real films

If a hafnia capacitor is annealed with its top electrode in place, there is no free surface, and this groove mechanism does not apply to the capped face. For an uncapped film, other driving forces must be compared with the holding pressure $\gamma_bk_c$, which is 15 MJ/m³ frozen and 5.0 MJ/m³ mobile.

- **Phase differences.** With a rough volume of 0.034 nm³ per HfO₂ unit, these pressures equal 3.2 and 1.1 meV per unit. A larger free-energy difference between two polymorphs can move their common boundary even if it is flat. A groove that stops coarsening within one phase may therefore fail to stop a phase transformation.
- **Surface energies.** A difference $\Delta\gamma_s$ between grains gives a pressure of about $\Delta\gamma_s/h$. It matches the holding pressure at 0.15 J/m² frozen and 0.05 J/m² mobile. The frozen figure assumes a symmetric groove; if the root angles balance the unequal energies around an upright boundary, the flank to be climbed is steeper and the contact is still held at 0.15 J/m². It also varies as $1/h$, so thinning the film does not favour the groove over it.
- **Strain.** For equal strain $\varepsilon$ in both in-plane directions the elastic energy density is $Y\varepsilon^2$, with $Y$ the biaxial modulus. With $Y=250$ GPa, $\varepsilon=1\%$ and a 10% difference in $Y$ between grains, the densities differ by about 2.5 MJ/m³, half the mobile holding pressure.

Kinetics are assumed, not derived. The anneal is at about 0.3 of the melting temperature of hafnia, and with $B=D_s\gamma_s\Omega^{4/3}/k_BT$ and $\Omega$ the volume per HfO₂ unit, a groove scale of 3 nm needs a surface diffusivity $D_s$ of order $10^{-18}$ m²/s for a 30 s anneal or $10^{-20}$ m²/s for one hour. If diffusion is slower, little groove forms. The thresholds say only whether motion is allowed; a low boundary mobility can fix the grain size with no groove at all, so the example does not show that grooving sets the grain size of real hafnia films.

The geometry is also idealized. For an assumed groove scale $(Bt)^{1/4}=3$ nm, the groove is 0.59 nm deep, or 6% of the thickness. That is close to atomic size, where a continuous surface is a doubtful description. Its rims are 13.8 nm apart, so neighbouring grooves interact in grains of 10–20 nm, and the isolated-groove prefactor is only an estimate there.

The tilt spreads over the boundary height, which is $h$ less the groove depth; for the 0.59 nm groove this raises the frozen threshold by 6%. Two other corrections are smaller: finite slopes raise the mobile tilt by 1.8%, and for a circular grain the frozen threshold, read as $1/r$ at the groove, is 2.1% lower (the thickness average of $1/r$ equals $\theta_0/h$ exactly, since $1/r=d\psi/dz$ at rest). Lifting a 10 nm length of upright boundary from the root to the original surface level costs about 22 eV, and crossing the raised rim, 0.73 nm above the root, about 27 eV, against $k_BT=0.075$ eV, so thermal release of that whole length at once is negligible unless the drive is close to the frozen threshold, where the barrier vanishes. Release through shorter segments is not covered by this figure. Pits at triple junctions, orientation-dependent energies and solute drag are left out, and they can change the prefactor. The numerical output below lists the main values used here.

## Computed results

```
surface energy 1.2 J/m2, boundary energy 0.6 J/m2
film thickness 10.0 nm, grooved faces 1
energy ratio m = 0.500
groove flank angle theta0 = 0.2527 rad = 14.48 deg
mobile limit m/6 = 0.0833 rad = 4.77 deg
threshold curvature, frozen: 0.02527 1/nm
threshold curvature, mobile: 0.00833 1/nm
h=5 nm: radius 1/k frozen 19.8 nm, circular grain 20.2 nm, mobile 60.0 nm
h=10 nm: radius 1/k frozen 39.6 nm, circular grain 40.4 nm, mobile 120.0 nm
h=20 nm: radius 1/k frozen 79.2 nm, circular grain 80.9 nm, mobile 240.0 nm
area test h=5 nm, flank 0.2527 rad: R numeric 20.218 nm, formula 20.218 nm
area test h=20 nm, flank 0.2527 rad: R numeric 80.872 nm, formula 80.873 nm
area test h=10 nm, flank 0.6000 rad: R numeric 18.942 nm, formula 18.943 nm
travelling groove slopes/m: behind -0.3333, ahead 0.6667
tilt/m: wave matching 0.16667, Green 0.16667
creep coefficient a=0.5: tilt/m = 0.0159
creep coefficient a=1: tilt/m = 0.0315
creep coefficient a=2: tilt/m = 0.0604
creep coefficient a=4: tilt/m = 0.1043
creep coefficient a=8: tilt/m = 0.1414
creep coefficient a=16: tilt/m = 0.1572
creep coefficient a=100: tilt/m = 0.1659
drive 0.10: creep exponent 0.256, late speed 0.000419 (dimensionless)
drive 0.10: creep coefficient 3.728, self-similar value 3.754
drive 0.25: late speed 0.0833, drive-1/6 = 0.0833 (dimensionless)
drive 0.40: late speed 0.2334, drive-1/6 = 0.2333 (dimensionless)
3-sided grain: k*D = 0.947; held above D = 37.5 nm frozen, 113.7 nm mobile
4-sided grain: k*D = 0.633; held above D = 25.1 nm frozen, 76.0 nm mobile
5-sided grain: k*D = 0.317; held above D = 12.6 nm frozen, 38.1 nm mobile
5-sided grain, D=20 nm: curvature 0.01586 1/nm
--- neglected effects ---
finite-slope mobile tilt 0.0848 rad, change 1.8 %
circular-grain change of frozen threshold -2.1 %
assumed groove scale (Bt)^(1/4) = 3.0 nm
groove depth 0.59 nm = 5.9 % of h
rim-to-rim groove width 13.8 nm
kT at 873 K = 0.0752 eV; lifting 10 nm of boundary out of groove 21.9 eV
holding pressure frozen 15.16 MJ/m3, mobile 5.00 MJ/m3
same per HfO2 unit (0.034 nm3): frozen 3.22 meV, mobile 1.06 meV
surface-energy difference that matches it: frozen 0.152 J/m2, mobile 0.050 J/m2
elastic difference (250 GPa, strain 0.01, anisotropy 0.1): 2.50 MJ/m3
```
